## Question: a curved assumption in Γ–X transfer

A model AlGaAs alloy lies near the crossover of its Γ and X conduction-band edges. Let $\Delta$ be the X edge minus the Γ edge; it may have either sign. One phonon mode of fixed energy $\hbar\omega$ carries electrons between the valleys, with a constant coupling $D$ (energy per length) for every pair of valleys. The electrons are non-degenerate, and the phonons are in equilibrium at the same temperature $T$. The X valleys are parabolic.

The textbook population ratio also takes the Γ valley to be parabolic. Find where that assumption enters, derive the first correction when it is dropped, and evaluate it.

**Data.** The temperature is 300 K. All material parameters are assumed values of the model:

- $Z_\Gamma=1$ and $Z_X=$ 3 valleys;
- density-of-states masses per valley $m_\Gamma=$ 0.1 $m_e$ and $m_X=$ 0.4 $m_e$;
- phonon energy $\hbar\omega=$ 30 meV;
- non-parabolicity $\alpha=$ 0.6 eV⁻¹, defined by $\hbar^2k^2/2m_\Gamma=E(1+\alpha E)$.

The composition sets $\Delta$ to 20, 0 or −20 meV.

**Conventions.** $E$ is the energy above the Γ edge, and $\varepsilon$ is the energy above the X edge. The density of states $g_v$ is per volume, per valley and per spin, and it vanishes for negative argument. The dispersion relations are used at all energies that enter the thermal integrals.

## (a) The two rates and the place of the assumption [4 marks]

In a crystal of volume $V$ and mass density $\rho$, the squared matrix element is

$$|M|^2=\frac{\hbar D^2}{2\rho V\omega}\times\begin{cases}N&\text{absorption}\\N+1&\text{emission}\end{cases},\qquad N=\frac{1}{e^{\hbar\omega/k_BT}-1}.$$

The coupling conserves spin, so each final valley offers $Vg_v$ states per unit energy. Fermi's golden rule multiplies $|M|^2$ by $2\pi/\hbar$ and by this density, which gives

$$W_{\Gamma X}(E)=\frac{\pi D^2Z_X}{\rho\omega}\big[N\,g_X(E+\hbar\omega-\Delta)+(N+1)\,g_X(E-\hbar\omega-\Delta)\big],$$

$$W_{X\Gamma}(\varepsilon)=\frac{\pi D^2Z_\Gamma}{\rho\omega}\big[N\,g_\Gamma(\varepsilon+\Delta+\hbar\omega)+(N+1)\,g_\Gamma(\varepsilon+\Delta-\hbar\omega)\big].$$

From Γ, absorption opens at $E=\max(0,\Delta-\hbar\omega)$ and emission at $E=\max(0,\Delta+\hbar\omega)$.

The shape of the Γ valley enters through $g_\Gamma$. From $g_\Gamma=(k^2/2\pi^2)\,dk/dE$ and the given dispersion,

$$g_\Gamma(E)=\frac{(2m_\Gamma)^{3/2}}{4\pi^2\hbar^3}\sqrt{E(1+\alpha E)}\,(1+2\alpha E).$$

The parabolic assumption sets $\alpha=0$. It therefore acts in two places: in the final states of the return rate, and in the thermal weight of the electrons that start in Γ.

## (b) Detailed balance before any choice of band shape [5 marks]

The thermal averages are

$$\langle W_{\Gamma X}\rangle=\frac{\int g_\Gamma W_{\Gamma X}e^{-E/k_BT}dE}{\int g_\Gamma e^{-E/k_BT}dE},\qquad
\langle W_{X\Gamma}\rangle=\frac{\int g_XW_{X\Gamma}e^{-\varepsilon/k_BT}d\varepsilon}{\int g_Xe^{-\varepsilon/k_BT}d\varepsilon}.$$

Consider the return flux, $Z_X\int g_XW_{X\Gamma}\,e^{-(\varepsilon+\Delta)/k_BT}d\varepsilon$.

- In its absorption term put $E=\varepsilon+\Delta+\hbar\omega$. The Boltzmann factor becomes $e^{-E/k_BT}e^{\hbar\omega/k_BT}$, and $Ne^{\hbar\omega/k_BT}=N+1$. This is the emission term of the forward flux.
- In its emission term put $E=\varepsilon+\Delta-\hbar\omega$. Now $(N+1)e^{-\hbar\omega/k_BT}=N$, and the absorption term of the forward flux appears.

Hence the return flux equals $Z_\Gamma\int g_\Gamma W_{\Gamma X}e^{-E/k_BT}dE$ for any $g_\Gamma$. Dividing by the thermal integrals gives

$$R\equiv\frac{n_X}{n_\Gamma}=\frac{\langle W_{\Gamma X}\rangle}{\langle W_{X\Gamma}\rangle}
=\frac{Z_X\int g_Xe^{-\varepsilon/k_BT}d\varepsilon}{Z_\Gamma\int g_\Gamma e^{-E/k_BT}dE}\;e^{-\Delta/k_BT}.$$

With both valleys parabolic, each integral is proportional to $m_v^{3/2}$, and the textbook ratio follows:

$$R_0=\frac{Z_X}{Z_\Gamma}\left(\frac{m_X}{m_\Gamma}\right)^{3/2}e^{-\Delta/k_BT}.$$

Dropping the parabolic assumption thus leaves detailed balance intact and changes the value of the ratio.

## (c) First correction to the population ratio [4 marks]

Put $x=E/k_BT$ and $a=\alpha k_BT$. The Γ integral grows by the factor

$$F(a)=\frac{2}{\sqrt\pi}\int_0^\infty\sqrt{x(1+ax)}\,(1+2ax)\,e^{-x}dx,\qquad R=\frac{R_0}{F(a)}.$$

With $y=ax$, let $f(y)=\sqrt{1+y}\,(1+2y)$. Then $f(0)=1$, $f'(0)=5/2$ and

$$f''(y)=\frac{7+6y}{4(1+y)^{3/2}}.$$

For $y\ge0$ this second derivative is positive. It does not exceed $7/4$, because $(1+y)^{3/2}\ge1+\tfrac32y\ge1+\tfrac67y$. Taylor's theorem then gives

$$1+\tfrac52y\;\le\;f(y)\;\le\;1+\tfrac52y+\tfrac78y^2.$$

The moments of $\sqrt{x}\,e^{-x}$ are $\langle x\rangle=3/2$ and $\langle x^2\rangle=15/4$, so

$$1+\tfrac{15}{4}a\;\le\;F(a)\;\le\;1+\tfrac{15}{4}a+\tfrac{105}{32}a^2.$$

To first order in $\alpha$,

$$\boxed{\;\frac{n_X}{n_\Gamma}=R_0\left(1-\frac{15}{4}\,\alpha k_BT\right)\;}$$

For $\alpha>0$ the Γ valley holds more thermally accessible states, so the share of X falls. The relative correction contains neither $\Delta$ nor $\hbar\omega$.

## (d) How the correction divides between the two rates [4 marks]

Let $\bar E$ be the mean Γ-side energy of the transferred electrons, taken with the parabolic flux as weight:

$$\bar E=\frac{\int E\,w\,dE}{\int w\,dE},\qquad w=\sqrt E\;W_{\Gamma X}(E)\,e^{-E/k_BT}.$$

To first order the common flux is multiplied by $1+\tfrac52\alpha\bar E$. The forward average divides this flux by the Γ integral, which has grown by $1+\tfrac{15}{4}\alpha k_BT$. The return average divides it by the unchanged X integral. Therefore

$$\frac{\delta\langle W_{\Gamma X}\rangle}{\langle W_{\Gamma X}\rangle}=\tfrac52\alpha\left(\bar E-\tfrac32k_BT\right),\qquad
\frac{\delta\langle W_{X\Gamma}\rangle}{\langle W_{X\Gamma}\rangle}=\tfrac52\alpha\bar E.$$

Their difference is $-\tfrac{15}{4}\alpha k_BT$, in agreement with part (c). The phonon energy and the band offset enter these two relative corrections through $\bar E$, which cancels in their difference.

**At the crossover, $\Delta=0$.** Put $b=\hbar\omega/2k_BT$. The absorption part of the flux has the weight $\sqrt{u(u+2b)}\,e^{-u}$ with $u=E/k_BT$. The emission part has the same weight and the same total, but with $E/k_BT=u+2b$. The mean over both parts is $\bar E/k_BT=\langle u+b\rangle$. The substitution $u+b=b\cosh t$ gives

$$\int_0^\infty\sqrt{u(u+2b)}\,e^{-s(u+b)}du=\frac bs\,K_1(bs),$$

where $K_\nu$ is the modified Bessel function of the second kind. Minus the logarithmic derivative with respect to $s$, taken at $s=1$ with $K_1'(b)=-K_0(b)-K_1(b)/b$, yields

$$\bar E=k_BT\left[2+b\,\frac{K_0(b)}{K_1(b)}\right]\qquad(\Delta=0).$$

Since $K_0$ and $K_1$ are positive, $\bar E>2k_BT$ here, and both average rates rise when $\alpha>0$.

## (e) Size near the crossover [3 marks]

At 300 K, $k_BT=$ 25.9 meV and $a=$ 0.0155. The first-order fall of $n_X/n_\Gamma$ is

$$\tfrac{15}{4}\alpha k_BT=$$ 

5.82%. The full integral $F(a)$ gives a fall of 5.57%, slightly less than the first-order value.

For the three compositions, with $\bar E$ from the flux integral of part (d), the model gives:

| $\Delta$ (meV) | $R_0$, parabolic | $R$, first order | $R$, full integral | change of $\langle W_{\Gamma X}\rangle$, first order | change of $\langle W_{X\Gamma}\rangle$, first order |
|---|---|---|---|---|---|
| 20 | 11.1 | 10.4 | 10.5 | +4.13% | +9.95% |
| 0 | 24.0 | 22.6 | 22.7 | +3.27% | +9.08% |
| −20 | 52.0 | 49.0 | 49.1 | +2.11% | +7.93% |

In each row the return rate changes by a larger percentage than the population ratio, because part of its increase is matched by the forward rate. Both rate corrections grow from the bottom row to the top, as $\bar E$ does.

**Effect on the valley shares.** The fraction of electrons in Γ is $1/(1+R)$. At $\Delta=0$ it rises from 4.00% in the parabolic model to 4.23% with the full integral.

**Effect on an inferred offset.** Suppose that $\Delta$ is extracted from the non-parabolic ratio $R$ by means of the parabolic formula, with the same masses and valley numbers. The result is

$$\Delta_{\text{app}}=\Delta+k_BT\ln F(a)\simeq\Delta+\tfrac{15}{4}\alpha(k_BT)^2.$$

The apparent offset is too high by 1.48 meV with the full integral, and by 1.50 meV to first order. This shift is the same for all three compositions, since $F$ does not depend on $\Delta$.